# Morse constants of a Si–H stretch from two vibrational lines: a program that tests the result

```python
# Result under test: if the 0->1 and 0->2 lines nu1, nu2 of one stretching mode
# belong to a Morse well V(x) = De*(1-exp(-a*x))**2, then
#   we_xe = (2*nu1-nu2)/2,  we = 3*nu1-nu2,  De = we**2/(4*we_xe).
# we: harmonic constant; we_xe: anharmonic constant; De: depth from the minimum.
# x: bond extension (nm); a: range parameter (1/nm); energies in cm^-1.
# B = hbar^2/(2*reduced mass), in cm^-1 nm^2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import root

wavenumber_joule = const.h * const.c * 100.0
ev_per_cm = wavenumber_joule / const.e


def kinetic_constant(mass):
    return const.hbar**2 / (2 * mass) / wavenumber_joule * 1e18


def levels(potential, B, x_min=-0.06, x_max=0.15, step=0.0025):
    """Eigenvalues from a sinc-function grid representation."""
    x = np.arange(x_min, x_max, step)
    index = np.arange(len(x))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    H = B / step**2 * kinetic + np.diag(potential(x))
    return eigh(H, eigvals_only=True)


def well(D, a, c=0.0):
    """Morse well for c=0; a smooth well of depth D*(1+c) otherwise."""
    def potential(x):
        y = 1 - np.exp(-a * x)
        return D * (y**2 + c * y**4)
    return potential


def fit_well(nu1, nu2, B, c=0.0):
    """Find D and a from the two lines by diagonalization alone."""
    def mismatch(p):
        e = levels(well(30000 * p[0], 14 * p[1], c), B)
        return [(e[1] - e[0] - nu1) / 100, (e[2] - e[0] - nu2) / 100]
    answer = root(mismatch, [1.0, 1.0], tol=1e-10)
    assert np.max(np.abs(answer.fun)) < 1e-5
    return 30000 * answer.x[0], 14 * answer.x[1]


def morse_constants(nu1, nu2):
    anharmonic = (2 * nu1 - nu2) / 2
    harmonic = 3 * nu1 - nu2
    return harmonic, anharmonic, harmonic**2 / (4 * anharmonic)


# Symbolic check: Morse eigenfunctions satisfy the scaled wave equation.
z, lam = sp.symbols("z lambda", positive=True)
for v in range(3):
    s = lam - v - sp.Rational(1, 2)
    prefactor = z**s * sp.exp(-z / 2)
    psi = prefactor * sp.assoc_laguerre(v, 2 * s, z)
    n = v + sp.Rational(1, 2)
    energy = 2 * lam * n - n**2
    second = z * sp.diff(z * sp.diff(psi, z), z)
    residual = -second + (lam**2 - lam * z + z**2 / 4 - energy) * psi
    assert sp.simplify(sp.expand(residual / prefactor)) == 0

# Input lines and masses.
nu1, nu2 = 2100.0, 4130.0
m_h = const.m_p + const.m_e
m_d = const.physical_constants["deuteron mass"][0] + const.m_e
m_si = 27.9769265 * const.atomic_mass
mu_h = m_h * m_si / (m_h + m_si)
mu_d = m_d * m_si / (m_d + m_si)
B_h, B_d = kinetic_constant(mu_h), kinetic_constant(mu_d)

we, wexe, De = morse_constants(nu1, nu2)
a = np.sqrt(wexe / B_h)
D0 = De - we / 2 + wexe / 4
lam_value = we / (2 * wexe)

# Inverse problem solved numerically, without the level formula.
D_fit, a_fit = fit_well(nu1, nu2, B_h)
assert abs(D_fit / De - 1) < 1e-5
assert abs(a_fit / a - 1) < 1e-5

# Entire bound spectrum in a long box.
spectrum = levels(well(De, a), B_h, -0.08, 2.0, 0.003)
bound = spectrum[spectrum < De]
v = np.arange(len(bound))
formula = we * (v + 0.5) - wexe * (v + 0.5)**2
predicted_count = int(np.ceil(lam_value - 0.5))
assert len(bound) == predicted_count
assert np.max(np.abs(bound - formula)) < 0.02
assert abs(De - bound[0] - D0) < 0.01

# Force constant: curvature of the well against mass times frequency squared.
dx = 1e-5
V = well(De, a)
curvature = (V(dx) - 2 * V(0.0) + V(-dx)) / dx**2
k_curvature = curvature * wavenumber_joule * 1e18
k_frequency = mu_h * (2 * np.pi * const.c * 100 * we)**2
assert abs(k_curvature / k_frequency - 1) < 1e-5

# Deuterium in the same well.
ratio = np.sqrt(mu_h / mu_d)
we_d, wexe_d = we * ratio, wexe * ratio**2
e_d = levels(well(De, a), B_d)
nu1_d, nu2_d = e_d[1] - e_d[0], e_d[2] - e_d[0]
assert abs(nu1_d - (we_d - 2 * wexe_d)) < 0.01
assert abs(nu2_d - (2 * we_d - 6 * wexe_d)) < 0.01
D0_d = De - e_d[0]

# An infinitely heavy silicon partner changes a, not De.
D_heavy, a_heavy = fit_well(nu1, nu2, kinetic_constant(m_h))
assert abs(D_heavy / De - 1) < 1e-5
assert abs(a_heavy / a - 1) > 0.01

# Another well shape with the same two lines.
c_shape = 0.2
D_shape, a_shape = fit_well(nu1, nu2, B_h, c_shape)
depth_shape = D_shape * (1 + c_shape)
e_shape = levels(well(D_shape, a_shape, c_shape), B_h)
we_shape = 2 * a_shape * np.sqrt(B_h * D_shape)
assert depth_shape < 0.95 * De

# Sensitivity to the overtone position and to stretch-bend coupling.
line_error = 5.0
De_low = morse_constants(nu1, nu2 - line_error)[2]
De_high = morse_constants(nu1, nu2 + line_error)[2]
coupling = -10.0
De_bend = morse_constants(nu1 - coupling, nu2 - 2 * coupling)[2]

# Electric field on an assumed effective charge, pulling H outward.
field_mv_cm, charge = 5.0, 0.2
force = charge * field_mv_cm * 0.1 / ev_per_cm
e_field = levels(lambda x: V(x) - force * x, B_h)
e_reverse = levels(lambda x: V(x) + force * x, B_h)
nu1_field, nu2_field = e_field[1] - e_field[0], e_field[2] - e_field[0]
assert nu1_field < nu1 < e_reverse[1] - e_reverse[0]
De_field = morse_constants(nu1_field, nu2_field)[2]

temperature = 400.0
population = np.exp(-wavenumber_joule * nu1 / (const.k * temperature))
bond_length = 0.15
wall_ratio = V(-bond_length) / De

print(f"Input fundamental: {nu1:.0f} cm^-1")
print(f"Input first overtone: {nu2:.0f} cm^-1")
print(f"Twice fundamental minus overtone: {2*nu1-nu2:.0f} cm^-1")
print(f"Harmonic constant we: {we:.1f} cm^-1")
print(f"Anharmonic constant we_xe: {wexe:.1f} cm^-1")
print(f"Dimensionless anharmonicity xe: {wexe/we:.5f}")
print(f"Well depth De: {De:.1f} cm^-1")
print(f"Well depth De: {De*ev_per_cm:.3f} eV")
print(f"Depth from numerical inverse problem: {D_fit*ev_per_cm:.3f} eV")
print(f"Zero-point energy: {bound[0]:.2f} cm^-1")
print(f"Zero-point energy: {bound[0]*ev_per_cm:.4f} eV")
print(f"Dissociation energy from v=0, D0: {D0*ev_per_cm:.3f} eV")
print(f"Reduced mass of Si-H: {mu_h/const.atomic_mass:.4f} u")
print(f"Kinetic constant B: {B_h:.5f} cm^-1 nm^2")
print(f"Range parameter a: {a:.3f} nm^-1")
print(f"Force constant k: {k_curvature:.1f} N/m")
print(f"Morse parameter lambda: {lam_value:.2f} (no unit)")
print(f"Number of bound levels on grid: {len(bound)}")
print(f"Binding of highest level: {De-bound[-1]:.2f} cm^-1")
print(f"Largest grid-formula level difference: {np.max(np.abs(bound-formula)):.1e} cm^-1")
print(f"Reduced mass of Si-D: {mu_d/const.atomic_mass:.4f} u")
print(f"Si-D harmonic constant: {we_d:.1f} cm^-1")
print(f"Si-D anharmonic constant: {wexe_d:.2f} cm^-1")
print(f"Si-D fundamental: {nu1_d:.1f} cm^-1")
print(f"Si-D first overtone: {nu2_d:.1f} cm^-1")
print(f"Si-D dissociation energy from v=0: {D0_d*ev_per_cm:.3f} eV")
print(f"Range parameter, infinitely heavy Si: {a_heavy:.3f} nm^-1")
print(f"Depth, infinitely heavy Si: {D_heavy*ev_per_cm:.3f} eV")
print(f"Assumed overtone error: {line_error:.0f} cm^-1")
print(f"De with overtone lowered by error: {De_low*ev_per_cm:.3f} eV")
print(f"De with overtone raised by error: {De_high*ev_per_cm:.3f} eV")
print(f"Alternative-shape parameter c: {c_shape:.1f} (no unit)")
print(f"Alternative-shape fundamental: {e_shape[1]-e_shape[0]:.2f} cm^-1")
print(f"Alternative-shape first overtone: {e_shape[2]-e_shape[0]:.2f} cm^-1")
print(f"Alternative-shape depth: {depth_shape*ev_per_cm:.3f} eV")
print(f"Alternative-shape harmonic constant: {we_shape:.1f} cm^-1")
print(f"Second overtone, Morse: {bound[3]-bound[0]:.1f} cm^-1")
print(f"Second overtone, alternative shape: {e_shape[3]-e_shape[0]:.1f} cm^-1")
print(f"Assumed coupling to each of two bends: {coupling:.0f} cm^-1")
print(f"De after removing bend coupling: {De_bend*ev_per_cm:.3f} eV")
print(f"Assumed field: {field_mv_cm:.1f} MV/cm")
print(f"Assumed effective charge: {charge:.1f} e")
print(f"Field shift of fundamental: {nu1_field-nu1:.2f} cm^-1")
print(f"Field shift of first overtone: {nu2_field-nu2:.2f} cm^-1")
print(f"De inferred from field-shifted lines: {De_field*ev_per_cm:.3f} eV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Population ratio v=1 to v=0: {population:.2e} (no unit)")
print(f"Rough bond length: {bond_length:.2f} nm")
print(f"Morse wall at zero bond length / De: {wall_ratio:.1f} (no unit)")
print("PASS")
```

It prints:

```
Input fundamental: 2100 cm^-1
Input first overtone: 4130 cm^-1
Twice fundamental minus overtone: 70 cm^-1
Harmonic constant we: 2170.0 cm^-1
Anharmonic constant we_xe: 35.0 cm^-1
Dimensionless anharmonicity xe: 0.01613
Well depth De: 33635.0 cm^-1
Well depth De: 4.170 eV
Depth from numerical inverse problem: 4.170 eV
Zero-point energy: 1076.25 cm^-1
Zero-point energy: 0.1334 eV
Dissociation energy from v=0, D0: 4.037 eV
Reduced mass of Si-H: 0.9728 u
Kinetic constant B: 0.17329 cm^-1 nm^2
Range parameter a: 14.212 nm^-1
Force constant k: 269.9 N/m
Morse parameter lambda: 31.00 (no unit)
Number of bound levels on grid: 31
Binding of highest level: 8.75 cm^-1
Largest grid-formula level difference: 3.0e-08 cm^-1
Reduced mass of Si-D: 1.8788 u
Si-D harmonic constant: 1561.4 cm^-1
Si-D anharmonic constant: 18.12 cm^-1
Si-D fundamental: 1525.2 cm^-1
Si-D first overtone: 3014.1 cm^-1
Si-D dissociation energy from v=0: 4.074 eV
Range parameter, infinitely heavy Si: 14.465 nm^-1
Depth, infinitely heavy Si: 4.170 eV
Assumed overtone error: 5 cm^-1
De with overtone lowered by error: 3.910 eV
De with overtone raised by error: 4.470 eV
Alternative-shape parameter c: 0.2 (no unit)
Alternative-shape fundamental: 2100.00 cm^-1
Alternative-shape first overtone: 4130.00 cm^-1
Alternative-shape depth: 3.663 eV
Alternative-shape harmonic constant: 2168.3 cm^-1
Second overtone, Morse: 6090.0 cm^-1
Second overtone, alternative shape: 6088.1 cm^-1
Assumed coupling to each of two bends: -10 cm^-1
De after removing bend coupling: 4.209 eV
Assumed field: 5.0 MV/cm
Assumed effective charge: 0.2 e
Field shift of fundamental: -2.86 cm^-1
Field shift of first overtone: -5.83 cm^-1
De inferred from field-shifted lines: 4.153 eV
Temperature of use: 400 K
Population ratio v=1 to v=0: 5.24e-04 (no unit)
Rough bond length: 0.15 nm
Morse wall at zero bond length / De: 55.2 (no unit)
PASS
```
